\section*{Convergence rate of SHAKE and its optimal over-relaxation}

This guide stops at each point marked \textbf{Predict}. Write down your answer before you read on.

\subsection*{1. Premises and conventions}

Atoms $i$ have masses $m_i$ and positions $\mathbf r_i$. Bonds $k=1,\dots,K$ have the vectors
\begin{equation}
\mathbf s_k=\sum_i c_{ki}\,\mathbf r_i ,
\end{equation}
where $c_{ki}=+1$ at one end of the bond, $-1$ at the other end, and $0$ for all other atoms. The constraints are $\sigma_k=|\mathbf s_k|^2-d_k^2=0$ with $d_k>0$. They hold at time $t$, where the bond vectors are called $\mathbf u_k$, so $|\mathbf u_k|=d_k$.

A time step of length $h$ first gives trial positions $\mathbf r_i'(h)$ without constraint forces. They are assumed smooth in $h$, with $\mathbf r_i'(0)=\mathbf r_i(t)$. SHAKE then displaces the atoms along the old constraint gradients $\nabla_i\sigma_l=2c_{li}\mathbf u_l$:
\begin{equation}
\mathbf r_i=\mathbf r_i'-\frac1{m_i}\sum_l c_{li}\lambda_l\mathbf u_l .
\label{eq:corr}
\end{equation}
The factor 2 and the factor $h^2$ are absorbed in the multipliers $\lambda_l$, which therefore have the dimension of mass. The old gradients are assumed linearly independent.

\textbf{Predict:} if $\lambda_l$ changes, which bond vectors change?

Insert \eqref{eq:corr} into the definition of $\mathbf s_k$:
\begin{equation}
\mathbf s_k=\mathbf s_k'-\sum_l B_{kl}\lambda_l\mathbf u_l,
\qquad B_{kl}=\sum_i\frac{c_{ki}c_{li}}{m_i}.
\label{eq:bond}
\end{equation}
Bond $l$ itself changes, and so does each bond for which $B_{kl}\neq0$. Two different bonds with no common atom have $B_{kl}=0$. Shared atoms thus couple the equations
\begin{equation}
F_k(\lambda)=|\mathbf s_k(\lambda)|^2-d_k^2=0 .
\end{equation}

\subsection*{2. A SHAKE sweep is a nonlinear Gauss--Seidel sweep}

Differentiate $F_k$ with the help of \eqref{eq:bond}:
\begin{equation}
\frac{\partial F_k}{\partial\lambda_l}=-2A_{kl},
\qquad A_{kl}(\lambda)=B_{kl}\,\mathbf s_k(\lambda)\cdot\mathbf u_l .
\label{eq:A}
\end{equation}
SHAKE visits the bonds in order. At bond $k$ it takes one scalar Newton step in $\lambda_k$, using the newest values of all other multipliers. With a relaxation factor $\omega$ the step is
\begin{equation}
\lambda_k\leftarrow\lambda_k+\omega\,\frac{F_k(\lambda)}{2A_{kk}(\lambda)} .
\label{eq:shake}
\end{equation}
Plain SHAKE has $\omega=1$. Solving equation $k$ for unknown $k$, with immediate use of the new value, is the Gauss--Seidel principle; here each scalar solution is replaced by one Newton step.

Let $\lambda^*$ be a solution and $e=\lambda-\lambda^*$ the error.

\textbf{Predict:} the denominator in \eqref{eq:shake} also depends on $\lambda$. Does its derivative enter the first-order error?

It does not. The derivative of $F_k/(2A_{kk})$ contains the derivative of $A_{kk}$ multiplied by $F_k$, and $F_k(\lambda^*)=0$. Hence, with $A$ taken at $\lambda^*$ and a plus sign marking values after the visit,
\begin{equation}
e_k^+=(1-\omega)e_k-\frac{\omega}{A_{kk}}
\Big(\sum_{l<k}A_{kl}e_l^+ +\sum_{l>k}A_{kl}e_l\Big)+O(|e|^2).
\label{eq:lin}
\end{equation}
For $\omega=1$, split $A=D+L+U$ into its diagonal, strictly lower and strictly upper parts. Then \eqref{eq:lin} reads
\begin{equation}
e^+=-(D+L)^{-1}U\,e+O(|e|^2),
\end{equation}
which is the linear Gauss--Seidel iteration for the matrix $A$.

\subsection*{3. The limit of a small time step}

At $h=0$ the trial bonds are $\mathbf s_k'=\mathbf u_k$, so $\lambda=0$ solves the constraints. There
\begin{equation}
A_{kl}=B_{kl}\,\mathbf u_k\cdot\mathbf u_l=\tfrac14Z_{kl},
\qquad Z_{kl}=\sum_i\frac1{m_i}\nabla_i\sigma_k\cdot\nabla_i\sigma_l .
\end{equation}
The matrix $Z$ is the Gram matrix of the gradients with weights $1/m_i$. Since the gradients are linearly independent, $Z$ is symmetric and positive definite.

Three consequences follow.
\begin{enumerate}
\item $Z$ is invertible. By the implicit function theorem there is a solution branch $\lambda^*(h)$ with $\lambda^*(h)\to0$ as $h\to0$.
\item Along this branch $A\to Z/4$. The factor $1/4$ cancels in \eqref{eq:lin}, so the linearised sweep tends to the relaxation sweep for $Z$.
\item By the Ostrowski--Reich theorem that sweep has spectral radius below 1 for $0<\omega<2$. A norm then exists in which it contracts. By continuity the nonlinear sweep contracts in a ball whose radius does not shrink with $h$. For small enough $h$ the start $\lambda=0$ lies in this ball around $\lambda^*(h)$, and SHAKE converges.
\end{enumerate}
The asymptotic convergence factor at small $h$ is therefore governed by the Gauss--Seidel spectral radius of $Z$.

\subsection*{4. Two bonds that share atom $c$}

Let both bond vectors point away from $c$: $\mathbf s_1=\mathbf r_1-\mathbf r_c$ and $\mathbf s_2=\mathbf r_2-\mathbf r_c$. The angle between $\mathbf u_1$ and $\mathbf u_2$ is $\theta$. Then
\begin{equation}
B=\begin{pmatrix} w_1&1/m_c\\ 1/m_c&w_2\end{pmatrix},
\qquad w_k=\frac1{m_k}+\frac1{m_c},
\end{equation}
\begin{equation}
\frac Z4=\begin{pmatrix} w_1d_1^2&d_1d_2\cos\theta/m_c\\
d_1d_2\cos\theta/m_c&w_2d_2^2\end{pmatrix}.
\end{equation}
Define $p=Z_{12}/Z_{11}$ and $q=Z_{21}/Z_{22}$. In the limit $h\to0$, plain SHAKE gives to first order
\begin{equation}
e_1^+=-p\,e_2,\qquad e_2^+=-q\,e_1^+=pq\,e_2 .
\label{eq:gs}
\end{equation}

\textbf{Predict:} do the bond lengths survive in the product $pq$?

They cancel:
\begin{equation}
pq=\frac{Z_{12}^2}{Z_{11}Z_{22}}=a^2,\qquad
a=\frac{|\cos\theta|}{m_c\sqrt{\left(\frac1{m_1}+\frac1{m_c}\right)
\left(\frac1{m_2}+\frac1{m_c}\right)}} .
\label{eq:a}
\end{equation}
The absolute value makes $a\ge0$; the rate depends on $a^2$ alone. By \eqref{eq:gs}, $e_2$ is multiplied by $a^2$ in each sweep. Because $e_1^+=-p\,e_2$, the error $e_1$ follows with the same factor from the second sweep on. Moreover,
\begin{equation}
a^2=\frac{\cos^2\theta}{(1+m_c/m_1)(1+m_c/m_2)}<1 .
\end{equation}
A light shared atom and bonds close to one line make $a$ large.

\subsection*{5. The over-relaxed sweep}

Take $0<a<1$ from here on. For general $\omega$, \eqref{eq:lin} gives $e_1^+=(1-\omega)e_1-\omega p\,e_2$ and $e_2^+=(1-\omega)e_2-\omega q\,e_1^+$. Eliminating $e_1^+$ from the second relation yields $e^+=M_\omega e$ with
\begin{equation}
M_\omega=\begin{pmatrix}1-\omega&-\omega p\\
-\omega q(1-\omega)&1-\omega+\omega^2pq\end{pmatrix}.
\end{equation}
Its trace is $2(1-\omega)+\omega^2a^2$ and its determinant is $(1-\omega)^2$. The eigenvalues $\mu$ thus satisfy
\begin{equation}
(\mu+\omega-1)^2=\omega^2a^2\mu .
\label{eq:mu}
\end{equation}
Since $|\det M_\omega|\ge1$ for $\omega\le0$ or $\omega\ge2$, a contraction requires $0<\omega<2$.

Let $\nu_\pm$ be the roots of
\begin{equation}
g(\nu)=\nu^2-\omega a\,\nu+\omega-1=0,\qquad
\nu_\pm=\frac{\omega a\pm\sqrt{\Delta}}2,\quad
\Delta=\omega^2a^2-4(\omega-1).
\label{eq:nu}
\end{equation}
The squares $\nu_+^2$ and $\nu_-^2$ have the sum $\omega^2a^2-2(\omega-1)$ and the product $(\omega-1)^2$. These are the trace and determinant of $M_\omega$, so the squares are its two eigenvalues.

\textbf{Predict:} as $\omega$ grows from 0 to 2, where does the larger $|\mu|$ stop falling and begin to rise?

The change occurs where $\Delta=0$, as the two ranges show.

\emph{Real roots, $\Delta>0$.} The sum of the roots is $\omega a>0$, so $\nu_+$ is the root of larger magnitude. Differentiating $g(\nu_+)=0$ with respect to $\omega$ gives
\begin{equation}
\frac{d\nu_+}{d\omega}=\frac{a\nu_+-1}{2\nu_+-\omega a}
=\frac{a\nu_+-1}{\sqrt\Delta} .
\end{equation}
Now $g(1)=\omega(1-a)>0$, and the vertex of the parabola lies at $\omega a/2<1$. Both roots are therefore below 1, hence $a\nu_+<1$ and the derivative is negative. The spectral radius $\nu_+^2$ falls as $\omega$ grows.

\emph{Complex roots, $\Delta<0$.} The roots are conjugate, so $|\nu_\pm|^2=\nu_+\nu_-=\omega-1$. The spectral radius $\omega-1$ rises with $\omega$.

The boundary is $a^2\omega^2-4\omega+4=0$, with roots $2(1\pm\sqrt{1-a^2})/a^2$. The root with the plus sign exceeds 2. The other one, after multiplication of numerator and denominator by $1+\sqrt{1-a^2}$, is
\begin{equation}
\boxed{\;\omega_{\rm opt}=\frac{2}{1+\sqrt{1-a^2}}\;},
\qquad
\rho_{\rm opt}=\omega_{\rm opt}-1=\frac{1-\sqrt{1-a^2}}{1+\sqrt{1-a^2}} .
\label{eq:opt}
\end{equation}
This minimises the spectral radius of the linearised sweep in the limit $h\to0$.

\textbf{Predict:} does each optimal sweep multiply the error by exactly $\rho_{\rm opt}$?

In general it does not. At the optimum both eigenvalues equal $\rho=\rho_{\rm opt}$. By the Cayley--Hamilton theorem, $N=M_\omega-\rho\,\mathbf 1$ satisfies $N^2=0$, while its entry $-\omega p$ is nonzero. The binomial expansion stops after two terms:
\begin{equation}
M_\omega^n=\rho^n\mathbf 1+n\rho^{n-1}N .
\label{eq:jordan}
\end{equation}
The factor $n$ delays the approach to the asymptotic rate, but the $n$-th root of the norm still tends to $\rho_{\rm opt}$.

\subsection*{6. Matrix SHAKE with an updated Jacobian}

Newton's method treats all bonds at once: $\lambda^+=\lambda-J(\lambda)^{-1}F(\lambda)$ with $J=-2A(\lambda)$ recomputed at every step.

\textbf{Predict:} $F_k$ is a quadratic polynomial in $\lambda$. Where does its Taylor series end?

It ends after the second-order term. Expanding about $\lambda$ and evaluating at $\lambda^*=\lambda-e$ gives
\begin{equation}
0=F(\lambda)-J(\lambda)e+Q(e),\qquad
Q_k(e)=\Big|\sum_lB_{kl}e_l\mathbf u_l\Big|^2 .
\end{equation}
Insert $F=Je-Q(e)$ into the Newton step:
\begin{equation}
e^+=e-J^{-1}\big(Je-Q(e)\big)=J(\lambda)^{-1}Q(e).
\label{eq:newton}
\end{equation}
At small $h$ the Jacobian is invertible near $\lambda^*$ with a bounded inverse. Hence $|e^+|\le C|e|^2$ with a constant $C$: the convergence is at least quadratic. If a fixed matrix $J_0$ replaces $J(\lambda)$, the error has the linear part $(\mathbf 1-J_0^{-1}J(\lambda^*))e$, which vanishes for all $e$ only if $J_0=J(\lambda^*)$. The update of the Jacobian removes this linear part.

\subsection*{7. Numerical illustration: the two C=O bonds of CO$_2$}

Consider a model CO$_2$ molecule in a process-gas simulation. The masses are $m_c=12$ amu and $m_1=m_2=16$ amu. The model assumes a straight molecule, $\cos\theta=-1$, and equal bond lengths $d$. From \eqref{eq:a} and \eqref{eq:opt},
\begin{equation}
a=0.5714,\quad a^2=0.3265,\quad
\omega_{\rm opt}=1.099,\quad \rho_{\rm opt}=0.0985.
\end{equation}

To follow the nonlinear iteration, let the trial bonds be stretched along the axis, $\mathbf s_k'=(1+\delta_k)\mathbf u_k$, with assumed strains $\delta_1=0.03$ and $\delta_2=0.01$. Put $w=1/m_1+1/m_c$ and $y_k=w\lambda_k$. Since $\mathbf u_2=-\mathbf u_1$ and $1/(m_cw)=a$, \eqref{eq:bond} becomes $\mathbf s_k=x_k\mathbf u_k$ with
\begin{equation}
x_1=1+\delta_1-y_1+a y_2,\qquad x_2=1+\delta_2-y_2+a y_1 .
\end{equation}

\textbf{Predict:} what does \eqref{eq:shake} look like in these variables?

With $F_k=d^2(x_k^2-1)$ and $A_{kk}=wd^2x_k$ it is
\begin{equation}
y_k\leftarrow y_k+\omega\,T_k,\qquad T_k=\frac{x_k^2-1}{2x_k} .
\end{equation}
The solution on the branch of Section 3 has $x_1=x_2=1$, so
\begin{equation}
y_1^*=\frac{\delta_1+a\delta_2}{1-a^2},\qquad
y_2^*=\frac{\delta_2+a\delta_1}{1-a^2}.
\end{equation}
The Newton step solves the two coupled equations together: $y_1\leftarrow y_1+(T_1+aT_2)/(1-a^2)$ and $y_2\leftarrow y_2+(T_2+aT_1)/(1-a^2)$, both with the old $x_k$. It changes $x_k$ by $-T_k$, so $x_k^+-1=(x_k-1)^2/(2x_k)$, which shows the quadratic convergence directly.

All three methods start from $y_1=y_2=0$. The table lists $\max_k|y_k-y_k^*|$ in parts per million.

\begin{center}
\begin{tabular}{c|ccc}
Sweep or step & SHAKE, $\omega=1$ & SHAKE, $\omega_{\rm opt}$ & Newton\\ \hline
0 & 53030.3 & 53030.3 & 53030.3\\
1 & 23467.2 & 20555.0 & 690.7\\
2 & 7983.8 & 3980.7 & 0.143\\
3 & 2645.2 & 619.5 & --\\
4 & 868.0 & 84.6 & --
\end{tabular}
\end{center}

For plain SHAKE the ratio of the sixth to the fifth error is 0.3267, in agreement with $a^2=0.3265$. After four sweeps the over-relaxed error is less than a fifth of the plain one, and two Newton steps reach a smaller error than four over-relaxed sweeps.